# Bloch oscillations of phonons in a graded chain of acoustic nanocavities

## The result

An acoustic nanocavity is a thin layer that traps sound between two layered mirrors. Neighbouring cavities in a chain exchange vibration through the mirrors they share. Let cavity \(n\) have the angular resonance frequency \(\omega_0+n\Delta\), and let \(a_n\) be its complex vibration amplitude, scaled so that \(|a_n|^2\) is proportional to its phonon number. If the couplings do not depend on \(n\) and are weak compared with \(\omega_0\), and the packet stays in one band and away from the ends of the chain, then

\[
a_n(T)=e^{-i\omega_0T}a_n(0),\qquad T=\frac{2\pi}{|\Delta|}. \tag{1}
\]

Every packet regains its envelope after \(T\), whatever its shape. All cavities acquire the same carrier phase \(\omega_0T\), so the phonon distribution repeats even when the instantaneous displacement does not. In ordinary frequency the period is \(1/|\Delta f|\), with \(\Delta f=\Delta/2\pi\).

## From displacements to amplitudes

Let \(q_n\) be the mass-normalized displacement of the mode in cavity \(n\), and write \(\omega_n=\omega_0+n\Delta\). With coupling \(J\) between neighbours, the equations of motion are taken as

\[
\ddot q_n=-\omega_n^2q_n-2J\sum_{n'=n\pm1}\sqrt{\omega_n\omega_{n'}}\;q_{n'} . \tag{2}
\]

Define \(a_n=\sqrt{\omega_n/2}\,(q_n+i\dot q_n/\omega_n)\), so that \(q_n=(a_n+a_n^*)/\sqrt{2\omega_n}\). Differentiation gives \(\dot a_n=\sqrt{\omega_n/2}\,(\dot q_n+i\ddot q_n/\omega_n)\). The term \(-\omega_n^2q_n\) in \(\ddot q_n\) combines with \(\dot q_n\) to give \(-i\omega_na_n\). In the coupling term the square roots cancel, and

\[
i\dot a_n=\omega_na_n+J\sum_{n'=n\pm1}(a_{n'}+a_{n'}^*). \tag{3}
\]

The amplitude \(a_{n'}\) rotates as \(e^{-i\omega_0t}\), in step with \(a_n\). Its conjugate rotates the opposite way and averages out over a carrier cycle if \(|J|\ll\omega_0\). Dropping it leaves an equation of first order in time. Couplings to more distant cavities can be included at no cost:

\[
i\dot a_n=(\omega_0+n\Delta)a_n+\sum_{s\ne0}W_sa_{n+s},\qquad W_{-s}=W_s^* . \tag{4}
\]

The condition on \(W_s\) conserves \(\sum_n|a_n|^2\). Nearest-neighbour coupling is the case \(W_{\pm1}=J\).

In quantum mechanics the phonon annihilation operators \(b_n\) obey the same linear equation. Equation (1) then holds with \(b_n\) in place of \(a_n\), and each mean phonon number \(\langle b_n^\dagger b_n\rangle\) returns after \(T\), for coherent and thermal states alike.

## Motion through the Brillouin zone

Introduce the dimensionless wave number \(k\), the phase advance per cavity, through

\[
a(k,t)=\sum_na_n(t)e^{-ikn},\qquad a(k+2\pi,t)=a(k,t). \tag{5}
\]

Two sums are needed. Shifting the summation index gives \(\sum_na_{n+s}e^{-ikn}=e^{iks}a(k)\). Differentiating (5) gives \(\sum_nn\,a_ne^{-ikn}=i\,\partial_ka(k)\). Equation (4) becomes

\[
\partial_ta=-i\omega(k)a+\Delta\,\partial_ka,\qquad
\omega(k)=\omega_0+\sum_{s\ne0}W_se^{iks}. \tag{6}
\]

Here \(\omega(k)\) is the real band of the chain without a gradient. The solution is

\[
a(k,t)=a(k+\Delta t,0)\,e^{-i\Phi(k,t)},\qquad
\Phi(k,t)=\int_0^t\omega(k+\Delta s)\,ds. \tag{7}
\]

To verify it, note that \(\partial_t\Phi=\omega(k+\Delta t)\), while

\[
\Delta\,\partial_k\Phi=\int_0^t\frac{d}{ds}\omega(k+\Delta s)\,ds=\omega(k+\Delta t)-\omega(k).
\]

The derivatives of \(a(k+\Delta t,0)\) cancel between \(\partial_ta\) and \(\Delta\,\partial_ka\). What remains is \(-i[\partial_t\Phi-\Delta\,\partial_k\Phi]a=-i\omega(k)a\), as (6) requires.

Equation (7) says that the distribution \(|a(k,t)|^2\) moves rigidly through the zone at the rate \(\dot k=-\Delta\). The frequency gradient acts as a constant force. After \(T=2\pi/|\Delta|\) the displacement is one whole zone, so \(a(k+\Delta T,0)=a(k,0)\). The phase is

\[
\Phi(k,T)=\frac1{|\Delta|}\int_{\rm zone}\omega(k')\,dk'=\frac{2\pi\omega_0}{|\Delta|}=\omega_0T, \tag{8}
\]

because each \(e^{ik's}\) with \(s\ne0\) integrates to zero. The phase is independent of \(k\), which proves (1). A packet whose \(|a(k,0)|^2\) has no period shorter than \(2\pi\) cannot regain its amplitudes earlier, even up to a common phase.

The proof needs neither a cosine band nor a smooth packet. As an illustration, take \(W_1=0.8+0.3i\), \(W_2=-0.4+0.2i\) and \(W_3=0.15i\) in units of \(\Delta\), and a random state on nine cavities. Evolution by matrix diagonalization gives an overlap \(|\sum_na_n^*(0)a_n(t)|^2\) of 0.151 at \(T/2\), and a return at \(T\) to within rounding error.

Linearity of the gradient does matter. If \(0.05\,\Delta n^2\) is added to the frequencies, the same state has an overlap of 0.207 at \(T\). The local step is now \(\Delta(1+0.1n)\), so different parts of the packet run at different rates.

Uniform loss is harmless to the period. A term \(-i\gamma a_n/2\) on the right of (4) multiplies every solution by \(e^{-\gamma t/2}\), and the phonon number by \(e^{-\gamma t}\).

## The frequency ladder

For nearest-neighbour coupling, a mode \(a_n=\psi_ne^{-i\omega t}\) obeys

\[
(\omega-\omega_0-n\Delta)\psi_n=J(\psi_{n+1}+\psi_{n-1}). \tag{9}
\]

The Bessel functions, written \(\mathcal J_\nu\) to distinguish them from the coupling, satisfy \(\mathcal J_{\nu+1}(z)+\mathcal J_{\nu-1}(z)=(2\nu/z)\mathcal J_\nu(z)\). Put \(\psi_n=\mathcal J_{m-n}(z)\) and \(\omega=\omega_0+m\Delta\) in (9). Both sides agree if \((m-n)\Delta=2J(m-n)/z\), hence

\[
\omega_m=\omega_0+m\Delta,\qquad \psi_n^{(m)}=\mathcal J_{m-n}(2J/\Delta). \tag{10}
\]

The continuous band has become a ladder of equal steps, and each mode is localized around its own cavity, mainly within \(2|J/\Delta|\) sites. Equal steps are the spectral form of the revival: after \(2\pi/|\Delta|\) the phases of all modes differ by multiples of \(2\pi\).

## Swinging and breathing

Normalize the packet to \(\sum_n|a_n|^2=1\) and let \(\bar n=\sum_nn|a_n|^2\). Equation (4) gives

\[
\frac{d|a_n|^2}{dt}=2J\,\mathrm{Im}\,[a_n^*(a_{n+1}+a_{n-1})].
\]

Multiply by \(n\) and sum. Relabelling \(n\to n+1\) in the second part turns it into \(-\sum_n(n+1)\,\mathrm{Im}(a_n^*a_{n+1})\). The terms proportional to \(n\) cancel, leaving

\[
\frac{d\bar n}{dt}=-2J\,\mathrm{Im}\,C,\qquad C=\sum_na_n^*a_{n+1}. \tag{11}
\]

The quantity \(C\) measures the phase coherence between neighbours. In \(k\) space, \(C=\int|a(k)|^2e^{ik}dk/2\pi\). The rigid motion in (7) therefore gives \(C(t)=C(0)e^{-i\Delta t}\). With \(C(0)=\rho e^{i\kappa}\), integration of (11) yields

\[
\bar n(t)=\bar n(0)-\frac{2J\rho}{\Delta}\,[\cos(\kappa-\Delta t)-\cos\kappa]. \tag{12}
\]

The total swing is \(4|J|\rho/|\Delta|\) cavities. Rearranged, (12) states that \(\Delta\bar n+2J\,\mathrm{Re}\,C\) is constant. The packet turns round because its mean frequency is conserved while the contribution of the band is bounded. No reflecting wall is involved.

For \(|\Delta|t\ll1\), expansion of the cosine gives \(\bar n(t)\approx\bar n(0)-2J\rho t\sin\kappa\), the free motion in a chain without a gradient. For \(|\Delta|\gg|J|\) the swing is a small fraction of a cavity, and the detuning holds the phonons in place.

A packet started in cavity 0 alone behaves differently. It has \(C=0\), so its mean position stays fixed. With \(a(k,0)=1\), equation (7) gives

\[
\Phi=\omega_0t+\frac{2J}{\Delta}[\sin(k+\Delta t)-\sin k]
=\omega_0t+z\cos\!\left(k+\frac{\Delta t}{2}\right),\qquad
z=\frac{4J}{\Delta}\sin\frac{\Delta t}{2}.
\]

Inverting (5) requires the integral \(\int e^{ikn}e^{-iz\cos(k+\Delta t/2)}dk/2\pi\), whose modulus is \(|\mathcal J_n(z)|\). Thus

\[
|a_n(t)|^2=\mathcal J_n^2\!\left(\frac{4J}{\Delta}\sin\frac{\Delta t}{2}\right). \tag{13}
\]

The packet spreads to both sides and contracts again. Since \(\sum_nn^2|a_n|^2=\int|\partial_ka|^2dk/2\pi=z^2/2\), its root-mean-square width is \(|z|/\sqrt2\). This breathing has the same period as the swinging.

## When the couplings grow with the frequency

A practical way to raise a cavity's frequency is to shrink all layers of its cell by one factor. The elastic wave equation has no length scale of its own, so this multiplies every frequency of the cell by the inverse factor, couplings included. Let \(\epsilon=\Delta/\omega_0\). The corresponding amplitude model has on-site frequencies \(\omega_0(1+n\epsilon)\) and couplings \(W_s[1+\epsilon(n+s/2)]\), evaluated midway between the two cavities.

In \(k\) space \(n\) acts as \(i\partial_k\), and the midpoint rule produces the average of the two operator orderings. A mode of angular frequency \(\Omega\) obeys

\[
\omega a+i\epsilon\left(\omega\,\partial_k+\tfrac12\omega'\right)a=\Omega a. \tag{14}
\]

Set \(a=\omega^{-1/2}b\). The derivative of \(\omega^{-1/2}\) cancels the term with \(\omega'\), and after division by \(\omega^{1/2}\)

\[
i\epsilon\,\frac{db}{dk}=\left(\frac{\Omega}{\omega(k)}-1\right)b .
\]

The solution changes its phase by \(-(1/\epsilon)[\Omega\oint dk/\omega-2\pi]\) across the zone. Periodicity requires this to be a multiple of \(2\pi\), so

\[
\Omega_m=(1+m\epsilon)\,\frac{2\pi}{\oint dk/\omega(k)} . \tag{15}
\]

The ladder is still equidistant, and the packet still revives. The new period is \(T'=(1/|\epsilon|)\oint dk/\omega(k)\). For \(\omega=\omega_0+2J\cos k\) the integral is \(2\pi/\sqrt{\omega_0^2-4J^2}\), and the step becomes

\[
\Delta'=\Delta\sqrt{1-4J^2/\omega_0^2}\approx\Delta\,(1-2J^2/\omega_0^2). \tag{16}
\]

This holds for modes localized far from the site where \(1+n\epsilon\) would vanish. Diagonalizing a chain with \(J/\omega_0=0.1\) and \(\epsilon=0.02\) gives \(\Delta'/\Delta=0.979796\), equal to \(\sqrt{0.96}\) to the digits shown.

The conjugate amplitudes dropped from (3) give a correction of the same order. For uniform \(J\) and a local frequency \(w\), equation (2) gives the band \(\omega=w\sqrt{1+2x}\), with \(x=2J\cos k/w\). In the ray picture \(\dot k=-\partial\omega/\partial n\), and here \(\partial\omega/\partial n=\Delta(1+x)/\sqrt{1+2x}\). Therefore

\[
T\approx\frac1{|\Delta|}\oint\frac{\sqrt{1+2x}}{1+x}\,dk
\approx\frac1{|\Delta|}\oint\left(1-\frac{x^2}{2}\right)dk
\approx\frac{2\pi}{|\Delta|}\left(1-\frac{J^2}{\omega_0^2}\right), \tag{17}
\]

where \(w\approx\omega_0\) at leading order and \(\cos^2k\) averages to one half. The step rises by the relative amount \(J^2/\omega_0^2\). For \(J/\omega_0=0.03\) and \(\Delta/\omega_0=0.01\), diagonalizing (2) gives a relative rise of \(9.008\times10^{-4}\), against \(9.000\times10^{-4}\) from (17).

## A chain at 100 GHz

Consider 25 cavities, \(n=-12,\dots,12\), with central frequency \(f_0=100\) GHz and step \(\Delta f=0.40\) GHz. The two layer materials, A and B, have densities 5.3 and 3.8 g/cm³ and sound speeds 4700 and 5700 m/s. These are rough values in the regime of GaAs and AlAs. A quarter-wave layer has thickness \(v/4f_0\), which is 11.75 nm for A and 14.25 nm for B.

Each cell has a half-wave spacer of A at its centre. On either side lie 13 quarter-wave layers, alternating and beginning and ending with B, followed by an eighth-wave layer of A. The cell contains 15 quarter waves of A and 14 of B:

\[
15\times11.75+14\times14.25\approx375.8\ \text{nm}.
\]

Cell \(n\) is scaled by \(f_0/(f_0+n\Delta f)\), and the chain is 9.40 µm long.

The motion can now be computed without an amplitude model, from the elastic wave equation

\[
\rho_{\rm m}\,\partial_t^2u=\partial_x(\rho_{\rm m}v^2\,\partial_xu), \tag{18}
\]

where \(u\) is the displacement and \(\rho_{\rm m}\) the density. Multiplying the matrices that carry displacement and stress through the layers of the central cell gives its transfer matrix, and half the trace of this matrix equals \(\cos k\). The resulting miniband is 2.494 GHz wide, with \(k=0\) at its lower edge, 98.753 GHz. The band is close to a cosine, whose width would be \(4|J|/2\pi\), and this gives an effective coupling \(J/2\pi=-0.6235\) GHz. The first Fourier coefficient of the actual band is about 1% smaller in size, \(-0.616\) GHz.

The graded chain was solved by finite elements, with quartic polynomials on pieces no thicker than a quarter wave. The seven central ladder frequencies run from 98.7924 to 101.1922 GHz, with a mean step of 0.399971 GHz. Going to fifth-order polynomials moves these frequencies by at most \(7\times10^{-5}\) GHz, and the mean step by \(3\times10^{-7}\) GHz. The last digits are therefore not converged. The roots of the transfer matrix of the whole chain, which carry no discretization error, run from 98.7923 to 101.1921 GHz with a mean step of 0.399970 GHz.

The converged step lies below 0.4 GHz by a relative \(7.4\times10^{-5}\) (\(7.3\times10^{-5}\) with quartic elements). Equation (15), with the transfer-matrix band, predicts \(7.6\times10^{-5}\). It also puts the central mode at \(100(1-7.6\times10^{-5})=99.9924\) GHz, and the converged elastic value is 99.9922 GHz (99.9923 GHz with quartic elements). The scaled couplings thus account for the small offset from the design frequency to within a few percent.

For the packet, the \(k=0\) field of the central cell is repeated along the chain under a Gaussian envelope \(\exp[-(n-3)^2/4\sigma^2]\), with \(\sigma=2\). Completing the square in the product of neighbouring amplitudes gives \(\rho=e^{-1/8\sigma^2}=0.969\). Modes within 3 GHz of \(f_0\) are kept, and they hold 99.1% of the mass-weighted squared field. The predicted swing is

\[
\frac{4|J|\rho}{|\Delta|}=\frac{4\times0.6235\times0.9692}{0.40}=6.04\ \text{cavities}.
\]

The elastic field, with \(\rho_{\rm m}|u|^2\) as the weight of each cell, also swings by 6.04 cavities. The match in the last digit owes something to the choice of \(J\): the first Fourier coefficient alone gives 5.98, and the odd harmonics of the actual band together give 6.03. Its mean position is 2.99 at the start, \(-0.03\) after 0.625 ns, \(-3.05\) after 1.25 ns and 2.99 again after 2.5 ns. It moves first towards lower \(n\): the packet starts at the lower band edge, and as \(k\) carries it up the band, its position must fall to conserve the frequency.

The main result for this chain is

\[
T=\frac{1}{0.40\ \text{GHz}}=2.50\ \text{ns}=2500\ \text{ps}. \tag{19}
\]

Within 10% of this time, the overlap of the elastic field with its initial form is greatest at 2.5002 ns. At 2.5 ns the overlap is 0.9998.

## What a real chain changes

The calculation assumes exact layer thicknesses, which a grown structure cannot have. Between neighbouring cavities a quarter-wave layer of A changes by about 0.047 nm, less than a monolayer, roughly 0.28 nm. The gradient must therefore be built from the average positions of many interfaces. With monolayers counted from one end of the chain, rounding every interface to the nearest monolayer gives a root-mean-square error of 2.2% in the central ladder steps, and the overlap at 2.5 ns falls to 0.984. These figures belong to that one placement of the atomic planes, and they assume that rounding is the sole error. Shifting the planes by fractions of a monolayer moves the step error between about 1% and 4%, and the overlap between about 0.96 and 0.99. A steady drift in layer thickness would change \(\Delta\) itself: a drift worth 0.1% of the frequency per cavity adds or removes 0.1 GHz, and the period becomes 2.0 or 3.3 ns. From one end of the chain to the other, such a drift amounts to a thickness error of only about 2.4%.

Loss limits the number of visible cycles. With an assumed phonon lifetime of 5 ns, a rough value that depends on temperature and material quality, a fraction \(e^{-2.5/5}=0.61\) of the energy remains after one period. At 300 K each 100 GHz mode also holds about 62 thermal phonons, from the Bose distribution. They obey the same linear equation, but form a background to the coherent packet.

Tunnelling to another band would make the revival at \(T\) incomplete. The next band begins 6.71 GHz above the centre. Inside the gap \(|\cos k|=\cosh\eta\), where \(\eta\) is the decay rate of the amplitude per cavity. One cavity corresponds to a frequency change \(\Delta f\), so the tunnelling probability is of order \(\exp[-(2/\Delta f)\int\eta\,df]\), with the integral taken across the gap. This exponent is 29.2. Because the gaps scale with the cells, the value becomes 27.0 towards lower \(n\) and 31.7 towards higher \(n\), which in a long chain puts the probability per period at the order of \(10^{-12}\). In the present chain the packet would meet the next band only about 16 cavities from the centre on one side and 18 on the other, beyond the ends, so this path is closed for its central frequency. Ladder modes at and above about 101.6 GHz, which carry some 4% of the packet, do meet the next band in the end cell \(n=-12\), but they too must first cross the whole gap. A steeper gradient or weaker mirrors reduce the exponent.

The discreteness of the crystal lattice also lowers the frequency. For a chain of equal masses and springs with spacing \(d\), expansion of the dispersion gives a relative shift of \((qd)^2/24\). A monolayer of GaAs holds two atomic planes of nearly equal mass, so \(d\) is about 0.14 nm. With \(q=2\pi f_0/v\) in material A the estimate is \(1.5\times10^{-5}\). Lateral diffraction and leakage into a substrate are absent from this one-dimensional calculation. They would have to be added before predicting a measured signal.
